# Sign of the cyclic bond-order product in a three-orbital Hückel bridge: a program that tests the result

The molecular numbers use the small basis STO-3G, so they illustrate the point and are not converged values.

```python
"""
Result under test: for terminal orbitals A, B and a bridge orbital C with equal
site energies alpha, couplings A-C = C-B = beta and no A-B coupling, the cyclic
product P_AC P_CB P_BA is +1/4 for two electrons and -1/4 for four.
P is the spin-summed bond-order matrix in orthonormal orbitals, order A, C, B.
Energies are in eV, lengths in angstrom. Also tested: the general sign rule,
site-energy mismatch, direct coupling, overlap and on-site repulsion.
A minimal-basis calculation of dialane (Al2H6) supplies a real hydride bridge.
"""
import numpy as np
from scipy import constants
from pyscf import gto, scf


def bridge_matrix(alpha, beta, bridge_shift=0.0, direct=0.0):
    return np.array([[alpha, beta, direct],
                     [beta, alpha + bridge_shift, beta],
                     [direct, beta, alpha]])


def bond_orders(h, occupations):
    vectors = np.linalg.eigh(h)[1]
    return (vectors * np.array(occupations)) @ vectors.T


def cyclic(p):
    return p[0, 1] * p[1, 2] * p[2, 0]


def inverse_root(s):
    values, vectors = np.linalg.eigh(s)
    return (vectors / np.sqrt(values)) @ vectors.T


TWO, THREE, FOUR = (2, 0, 0), (2, 1, 0), (2, 2, 0)
alpha, beta = -8.0, -3.0
h0 = bridge_matrix(alpha, beta)
levels, orbitals = np.linalg.eigh(h0)
orbitals = orbitals * np.where(orbitals[0] < 0, -1, 1)
p2, p3, p4 = [bond_orders(h0, n) for n in (TWO, THREE, FOUR)]

# Main result, levels and the open-shell midpoint
assert np.allclose(levels, alpha + np.sqrt(2) * abs(beta) * np.array([-1, 0, 1]))
assert abs(cyclic(p2) - 0.25) < 1e-12
assert abs(cyclic(p4) + 0.25) < 1e-12
assert abs(p3[0, 2]) < 1e-12 and abs(cyclic(p3)) < 1e-12

# Every choice of coupling signs gives the same products
for sign_left in (-1, 1):
    for sign_right in (-1, 1):
        h = h0.copy()
        h[0, 1] = h[1, 0] = sign_left * beta
        h[1, 2] = h[2, 1] = sign_right * beta
        assert abs(cyclic(bond_orders(h, TWO)) - 0.25) < 1e-12
        assert abs(cyclic(bond_orders(h, FOUR)) + 0.25) < 1e-12

# General sign rule and bound for arbitrary real three-orbital matrices
rng = np.random.default_rng(4)
for _ in range(500):
    h = rng.normal(size=(3, 3))
    h = h + h.T
    c = np.linalg.eigh(h)[1]
    product2, product4 = [cyclic(bond_orders(h, n)) for n in (TWO, FOUR)]
    assert abs(product2 - 8 * np.prod(c[:, 0])**2) < 1e-12
    assert abs(product4 + 8 * np.prod(c[:, 2])**2) < 1e-12
    assert max(abs(product2), abs(product4)) <= 8 / 27 + 1e-12
triangle2 = cyclic(bond_orders(bridge_matrix(alpha, beta, direct=beta), TWO))
assert abs(triangle2 - 8 / 27) < 1e-12

# Site-energy mismatch and direct coupling enter through one detuning
for shift in (-4.0, -1.0, 0.0, 2.0):
    for direct in (-0.5, 0.0, 0.5):
        h = bridge_matrix(alpha, beta, shift, direct)
        detuning = shift - direct
        f = 0.5 * (1 - detuning / np.sqrt(detuning**2 + 8 * beta**2))
        assert abs(cyclic(bond_orders(h, TWO)) - 2 * f * (1 - f)**2) < 1e-12
        assert abs(cyclic(bond_orders(h, FOUR)) + 2 * f**2 * (1 - f)) < 1e-12
h_shift = bridge_matrix(alpha, beta, bridge_shift=-1.0)
h_direct = bridge_matrix(alpha, beta, direct=-0.5)

# Neighbour overlap, treated in symmetrically orthogonalised orbitals
overlap = 0.2
s_matrix = bridge_matrix(1.0, overlap)
root = inverse_root(s_matrix)
h_overlap = root @ h0 @ root
assert beta - alpha * overlap < 0 and np.linalg.eigvalsh(s_matrix)[0] > 0
assert abs(cyclic(bond_orders(h_overlap, TWO)) - 0.25) < 1e-12
assert abs(cyclic(bond_orders(h_overlap, FOUR)) + 0.25) < 1e-12


# Exact ground state of two opposite-spin particles with on-site repulsion
def pair_density(h, repulsion):
    one = np.eye(3)
    full = np.kron(h, one) + np.kron(one, h)
    full += repulsion * np.diag(one.ravel())
    c = np.linalg.eigh(full)[1][:, 0].reshape(3, 3)
    return c @ c.T + c.T @ c


repulsion = 6.0
assert abs(cyclic(pair_density(h0, 0.0)) - 0.25) < 1e-10
assert abs(cyclic(2 * np.eye(3) - pair_density(-h0, 0.0)) + 0.25) < 1e-10
p2_u = pair_density(h0, repulsion)
p4_u = 2 * np.eye(3) - pair_density(-h0, repulsion)
assert cyclic(p2_u) > 0 > cyclic(p4_u)
assert abs(cyclic(p2_u) + cyclic(p4_u)) < 1e-10

# Thermal promotion across the one-electron gap
temperature = 400.0
thermal_energy = constants.k * temperature / constants.e
gap = levels[1] - levels[0]
boltzmann = np.exp(-gap / thermal_energy)
assert boltzmann < 1e-12

# Dialane at an assumed, unoptimised geometry
x_al, z_bridge, x_end, y_end = 1.30, 1.15, 2.01, 1.41
atoms = [("Al", (-x_al, 0, 0)), ("Al", (x_al, 0, 0)),
         ("H", (0, 0, z_bridge)), ("H", (0, 0, -z_bridge))]
atoms += [("H", (sx * x_end, sy * y_end, 0)) for sx in (-1, 1) for sy in (-1, 1)]
mol = gto.M(atom=atoms, basis="sto-3g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
s_ao = mol.intor("int1e_ovlp")
s_half = s_ao @ inverse_root(s_ao)
p_mol = s_half @ mf.make_rdm1() @ s_half
assert abs(np.trace(p_mol) - mol.nelectron) < 1e-7
ranges = mol.aoslice_by_atom()[:, 2:4]
al1, al2, hyd = [np.arange(*ranges[i]) for i in (0, 1, 2)]
assert len(hyd) == 1
index = np.einsum("ij,jk,ki->", p_mol[np.ix_(al1, hyd)],
                  p_mol[np.ix_(hyd, al2)], p_mol[np.ix_(al2, al1)])

# One hybrid per aluminium, defined by its bond-order vector with hydrogen
frame = np.zeros((mol.nao, 3))
for column, block in ((0, al1), (2, al2)):
    vector = p_mol[block, hyd[0]]
    frame[block, column] = vector / np.linalg.norm(vector)
frame[hyd[0], 1] = 1.0
p_bridge = frame.T @ p_mol @ frame
assert abs(cyclic(p_bridge) - index) < 1e-10
assert index > 0
h_population = p_bridge[1, 1]
f_mol = h_population / 2
model_index = 2 * f_mol * (1 - f_mol)**2
effective_detuning = (np.sqrt(2) * abs(beta) * (1 - 2 * f_mol)
                      / np.sqrt(f_mol * (1 - f_mol)))
h_effective = bridge_matrix(alpha, beta, bridge_shift=effective_detuning)
assert abs(cyclic(bond_orders(h_effective, TWO)) - model_index) < 1e-10


def show(label, value, unit="(no unit)", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


show("site energy alpha", alpha, "eV", 2)
show("coupling beta", beta, "eV", 2)
for name, energy, vector in zip(("lowest", "middle", "highest"), levels, orbitals.T):
    show(name + " level", energy, "eV", 3)
    print(f"{name} orbital (A, C, B):", np.round(vector, 4) + 0.0, "(no unit)")
for name, p in (("2 electrons", p2), ("4 electrons", p4)):
    print(f"{name}, populations (A, C, B):", np.round(np.diag(p), 4), "electrons")
    show(name + ", P_AC", p[0, 1])
    show(name + ", P_CB", p[1, 2])
    show(name + ", P_AB", p[0, 2])
    show(name + ", cyclic product", cyclic(p))
show("3 electrons, cyclic product", abs(cyclic(p3)))
show("equal triangle, 2 electrons, product", triangle2)
for name, h in (("bridge level shifted by -1 eV", h_shift),
                ("direct coupling -0.5 eV", h_direct),
                ("neighbour overlap 0.2", h_overlap)):
    show(name + ", product for 2", cyclic(bond_orders(h, TWO)))
    show(name + ", product for 4", cyclic(bond_orders(h, FOUR)))
show("on-site repulsion", repulsion, "eV", 2)
show("with repulsion, product for 2", cyclic(p2_u))
show("with repulsion, product for 4", cyclic(p4_u))
show("temperature", temperature, "K", 0)
show("thermal energy", thermal_energy, "eV")
show("one-electron gap", gap, "eV", 3)
print(f"Boltzmann factor of the gap: {boltzmann:.1e} (no unit)")
show("Al2H6 assumed Al-Al distance", 2 * x_al, "angstrom", 3)
show("Al2H6 assumed Al-H bridge distance", np.hypot(x_al, z_bridge), "angstrom", 3)
show("Al2H6 assumed Al-H terminal distance",
     np.hypot(x_end - x_al, y_end), "angstrom", 3)
show("Al2H6 RHF/STO-3G bridge H population", h_population, "electrons")
show("Al2H6 population of the three bridge orbitals", np.trace(p_bridge), "electrons")
show("Al2H6 hybrid-H bond order element", p_bridge[0, 1])
show("Al2H6 hybrid-hybrid bond order element", p_bridge[0, 2])
show("Al2H6 cyclic sum over all Al orbitals", index)
show("Al2H6 product from the three hybrids", cyclic(p_bridge))
show("model product from the H population", model_index)
show("effective detuning D for beta = -3 eV", effective_detuning, "eV", 3)
print("checks complete")
```

It prints:

```
site energy alpha: -8.00 eV
coupling beta: -3.00 eV
lowest level: -12.243 eV
lowest orbital (A, C, B): [0.5    0.7071 0.5   ] (no unit)
middle level: -8.000 eV
middle orbital (A, C, B): [ 0.7071  0.     -0.7071] (no unit)
highest level: -3.757 eV
highest orbital (A, C, B): [ 0.5    -0.7071  0.5   ] (no unit)
2 electrons, populations (A, C, B): [0.5 1.  0.5] electrons
2 electrons, P_AC: 0.7071 (no unit)
2 electrons, P_CB: 0.7071 (no unit)
2 electrons, P_AB: 0.5000 (no unit)
2 electrons, cyclic product: 0.2500 (no unit)
4 electrons, populations (A, C, B): [1.5 1.  1.5] electrons
4 electrons, P_AC: 0.7071 (no unit)
4 electrons, P_CB: 0.7071 (no unit)
4 electrons, P_AB: -0.5000 (no unit)
4 electrons, cyclic product: -0.2500 (no unit)
3 electrons, cyclic product: 0.0000 (no unit)
equal triangle, 2 electrons, product: 0.2963 (no unit)
bridge level shifted by -1 eV, product for 2: 0.2177 (no unit)
bridge level shifted by -1 eV, product for 4: -0.2754 (no unit)
direct coupling -0.5 eV, product for 2: 0.2638 (no unit)
direct coupling -0.5 eV, product for 4: -0.2345 (no unit)
neighbour overlap 0.2, product for 2: 0.2500 (no unit)
neighbour overlap 0.2, product for 4: -0.2500 (no unit)
on-site repulsion: 6.00 eV
with repulsion, product for 2: 0.2354 (no unit)
with repulsion, product for 4: -0.2354 (no unit)
temperature: 400 K
thermal energy: 0.0345 eV
one-electron gap: 4.243 eV
Boltzmann factor of the gap: 3.5e-54 (no unit)
Al2H6 assumed Al-Al distance: 2.600 angstrom
Al2H6 assumed Al-H bridge distance: 1.736 angstrom
Al2H6 assumed Al-H terminal distance: 1.579 angstrom
Al2H6 RHF/STO-3G bridge H population: 1.2789 electrons
Al2H6 population of the three bridge orbitals: 2.0726 electrons
Al2H6 hybrid-H bond order element: 0.6619 (no unit)
Al2H6 hybrid-hybrid bond order element: 0.3475 (no unit)
Al2H6 cyclic sum over all Al orbitals: 0.1523 (no unit)
Al2H6 product from the three hybrids: 0.1523 (no unit)
model product from the H population: 0.1663 (no unit)
effective detuning D for beta = -3 eV: -2.464 eV
checks complete
```
